# Why Wurtzite Spins Split In-Plane but Not Along c: test program

```python
"""
Result under test: in wurtzite (C6v, c axis = z, time reversal kept) the
s-like conduction doublet has H = E0(k) + alpha*(ky*sx - kx*sy) + higher orders.
Its splitting is 2*|alpha|*k_inplane to first order in k, and it is zero on the whole c axis.
Symbols: k wavevector (1/angstrom), sx, sy, sz Pauli matrices,
alpha linear spin-orbit coefficient (eV angstrom), Omega(k) spin-splitting vector.
Independent roads: (1) null spaces of the symmetry conditions on polynomials,
(2) a 32-state sp3 tight-binding model of the wurtzite lattice,
(3) direct quadrature of the carrier density.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

I2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
PAULI = [SX, SY, SZ]
rng = np.random.default_rng(5)

# ---------- 1. polynomial spin vectors allowed by a point group ----------
def allowed_vectors(generators, degree):
    """Basis of homogeneous Omega(k) with Omega(gk) = det(g) g Omega(k)."""
    powers = [(i, j, degree - i - j) for i in range(degree, -1, -1)
              for j in range(degree - i, -1, -1)]
    pts = rng.normal(size=(80, 3))
    pts /= np.linalg.norm(pts, axis=1)[:, None]

    def table(q):
        return np.array([q[:, 0]**a * q[:, 1]**b * q[:, 2]**c
                         for a, b, c in powers]).T
    rows = [np.kron(np.eye(3), table(pts @ g.T))
            - np.kron(np.linalg.det(g) * g, table(pts)) for g in generators]
    _, sing, vh = np.linalg.svd(np.vstack(rows), full_matrices=False)
    return vh[sing < 1e-9].reshape(-1, 3, len(powers)), powers

def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])

mirror_x = np.diag([-1.0, 1, 1])
mirror_y = np.diag([1.0, -1, 1])
C6V = [rotation(np.pi / 3), mirror_x]
counts, sigma_z_degrees = [], []
for degree in range(8):
    basis, powers = allowed_vectors(C6V, degree)
    counts.append(len(basis))
    axis_column = powers.index((0, 0, degree))
    assert np.all(np.abs(basis[:, :, axis_column]) < 1e-8)  # zero on c axis
    if degree % 2 == 1 and np.any(np.abs(basis[:, 2, :]) > 1e-6):
        sigma_z_degrees.append(degree)
assert counts[:4] == [0, 1, 1, 2]
assert sigma_z_degrees == [7]
linear = allowed_vectors(C6V, 1)[0][0]
linear = linear / linear[0, 1]
assert np.allclose(linear, [[0, 1, 0], [-1, 0, 0], [0, 0, 0]], atol=1e-9)
count_c6 = len(allowed_vectors([rotation(np.pi / 3)], 1)[0])
count_c2v = len(allowed_vectors([mirror_x, mirror_y], 1)[0])
assert count_c6 == 3 and count_c2v == 2

# the combined operation C2*T squares to +1, T alone squares to -1
c2t = (-1j * SZ) @ (1j * SY)
assert np.allclose(c2t @ c2t.conj(), I2)
assert np.allclose((1j * SY) @ (1j * SY).conj(), -I2)

# ---------- 2. sp3 tight-binding model of ideal wurtzite ----------
a_lat = 3.2
c_lat = np.sqrt(8 / 3) * a_lat
bond_length = 3 * c_lat / 8
lattice = np.array([[a_lat / 2, -np.sqrt(3) * a_lat / 2, 0],
                    [a_lat / 2, np.sqrt(3) * a_lat / 2, 0], [0, 0, c_lat]])
cations = np.array([[1/3, 2/3, 0], [2/3, 1/3, 1/2]]) @ lattice
anions = cations + [0, 0, bond_length]
bonds = []
for i in range(2):
    for j in range(2):
        for cell in np.ndindex(5, 5, 5):
            d = anions[j] + (np.array(cell) - 2) @ lattice - cations[i]
            if np.linalg.norm(d) < 1.01 * bond_length:
                bonds.append((i, 2 + j, d))
assert len(bonds) == 8

CATION = (1.0, 9.0, 0.02)     # s energy, p energy, spin-orbit lambda (eV)
ANION = (-12.0, 0.0, 0.01)
V_SS, V_SP, V_PPS, V_PPP = -1.5, 2.5, 4.0, -1.0
POLAR = (0.0, 0.0, 1.0)       # on-site s-p coupling along x, y, z (eV)
levi = np.zeros((3, 3, 3))
for p, q, r in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[p, q, r], levi[p, r, q] = 1, -1

def hamiltonian(k, cation=CATION, anion=ANION, polar=POLAR, soc=1.0, px_shift=0.0):
    orbital = np.zeros((16, 16), complex)
    spin_orbit = np.zeros((32, 32), complex)
    for atom in range(4):
        es, ep, lam = cation if atom < 2 else anion
        o = 4 * atom
        block = np.diag([es, ep + px_shift, ep, ep]).astype(complex)
        block[0, 1:] = polar
        block[1:, 0] = polar
        orbital[o:o+4, o:o+4] = block
        for axis in range(3):
            ang = np.zeros((4, 4), complex)
            ang[1:, 1:] = -1j * levi[axis]
            spin_orbit[2*o:2*o+8, 2*o:2*o+8] += soc * lam * np.kron(ang, PAULI[axis])
    for i, j, d in bonds:
        n = d / np.linalg.norm(d)
        hop = np.zeros((4, 4))
        hop[0, 0] = V_SS
        hop[0, 1:] = V_SP * n
        hop[1:, 0] = -V_SP * n
        hop[1:, 1:] = (V_PPS - V_PPP) * np.outer(n, n) + V_PPP * np.eye(3)
        term = hop * np.exp(1j * np.dot(k, d))
        orbital[4*i:4*i+4, 4*j:4*j+4] += term
        orbital[4*j:4*j+4, 4*i:4*i+4] += term.conj().T
    return np.kron(orbital, I2) + spin_orbit

def levels(k, **kw):
    return np.linalg.eigvalsh(hamiltonian(np.array(k, float), **kw))

def splitting(k, **kw):
    e = levels(k, **kw)
    return e[17] - e[16]

def pair_gap(k, **kw):
    e = levels(k, **kw)
    return np.max(e[1::2] - e[::2])

def in_phase_s(first_atom):
    v = np.zeros((32, 2))
    for atom in (first_atom, first_atom + 1):
        v[8*atom:8*atom+2] = I2 / np.sqrt(2)
    return v

def linear_coefficients(**kw):
    """M[i,j]: coefficient of sigma_i k_j in the conduction doublet at Gamma."""
    _, vec = np.linalg.eigh(hamiltonian(np.zeros(3), **kw))
    doublet = vec[:, 16:18]
    u, _, vh = np.linalg.svd(doublet.conj().T @ in_phase_s(0))
    doublet = doublet @ (u @ vh)          # spin basis closest to pure s up, s down
    m, h = np.zeros((3, 3)), 1e-4
    for j in range(3):
        dk = h * np.eye(3)[j]
        slope = (hamiltonian(dk, **kw) - hamiltonian(-dk, **kw)) / (2 * h)
        small = doublet.conj().T @ slope @ doublet
        for i in range(3):
            m[i, j] = 0.5 * np.trace(PAULI[i] @ small).real
    return m

# symmetry operators on the c axis and time reversal at a general point
kz_line = np.linspace(0, np.pi / c_lat, 13)
swap = np.kron(np.eye(2), np.array([[0, 1], [1, 0]]))
op_x = np.kron(np.kron(np.eye(4), np.diag([1, -1, 1, 1])), -1j * SX)
op_y = np.kron(np.kron(swap, np.diag([1, 1, -1, 1])), -1j * SY)
assert np.allclose(op_x @ op_y, -op_y @ op_x)
for kz in kz_line:
    h_axis = hamiltonian(np.array([0, 0, kz]))
    for op in (op_x, op_y):
        assert np.allclose(op @ h_axis, h_axis @ op, atol=1e-11)
k_general = np.array([0.11, 0.07, 0.19])
flip = np.kron(np.eye(16), 1j * SY)
assert np.allclose(flip @ hamiltonian(-k_general).conj() @ flip.conj().T,
                   hamiltonian(k_general))
assert np.allclose(levels(k_general), levels(k_general * [1, 1, -1]), atol=1e-10)

axis_gap = max(pair_gap([0, 0, kz]) for kz in kz_line)
assert axis_gap < 1e-10
e_gamma, v_gamma = np.linalg.eigh(hamiltonian(np.zeros(3)))
s_weight = sum(np.sum(np.abs(in_phase_s(i).T @ v_gamma[:, 16:18])**2)
               for i in (0, 2)) / 2
assert s_weight > 0.8 and e_gamma[16] - e_gamma[15] > 1

coef = linear_coefficients()
alpha_tb = coef[0, 1]
assert abs(alpha_tb) > 1e-4
assert np.allclose(coef, alpha_tb * linear, atol=1e-6)
k_small = 0.002
slopes = []
for angle in (0, 17, 90):
    t = np.radians(angle)
    slopes.append(splitting([k_small*np.cos(t), k_small*np.sin(t), 0]) / (2*k_small))
assert np.allclose(slopes, abs(alpha_tb), rtol=2e-3)
double_ratio = splitting([2*k_small, 0, 0]) / splitting([k_small, 0, 0])
assert abs(double_ratio - 2) < 5e-3

# what the coefficient needs, and what protects the axis
no_polar = linear_coefficients(polar=(0, 0, 0))
assert np.max(np.abs(no_polar)) < 1e-2 * abs(alpha_tb)
assert pair_gap(k_general, soc=0.0) < 1e-10
soc_ratio = linear_coefficients(soc=2.0)[0, 1] / alpha_tb
assert abs(soc_ratio - 2) < 0.04
centro_gap = pair_gap(k_general, cation=CATION, anion=CATION, polar=(0, 0, 0))
assert centro_gap < 1e-10 < pair_gap(k_general)
strained_gap = max(pair_gap([0, 0, kz], px_shift=0.5) for kz in kz_line)
assert strained_gap < 1e-10
lateral_field = 0.01           # eV per angstrom, equal to 1 MV/cm
dipole = 1.0                   # assumed s-p dipole length, angstrom
tilted = (lateral_field * dipole, 0.0, POLAR[2])
axis_slope = np.linalg.norm(linear_coefficients(polar=tilted)[:, 2])
assert axis_slope > 1e-6
assert np.isclose(splitting([0, 0, 0.01], polar=tilted) / 0.02, axis_slope, rtol=0.05)

# ---------- 3. heavily doped contact layer, rough nitride-like values ----------
mass, alpha, density_cm3, temperature = 0.2, 0.005, 1e19, 300.0
gamma, b_ratio, gap, mobility, mass_ratio = 0.3, 4.0, 3.4, 150.0, 1.1
density = density_cm3 * 1e-24
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e20   # eV angstrom^2
kT = const.k * temperature / const.e
k_f = (3 * np.pi**2 * density)**(1/3)
e_f = kinetic * k_f**2
x, w = np.polynomial.legendre.leggauss(300)
k_grid, k_weight = 0.15 * (x + 1), 0.15 * w
x, w = np.polynomial.legendre.leggauss(60)
cosine, c_weight = 0.5 * (x + 1), 0.5 * w
sine = np.sqrt(1 - cosine**2)
volume = np.outer(k_weight * k_grid**2, c_weight) / (2 * np.pi**2)
k_par = np.outer(k_grid, sine)
energy = kinetic * k_grid[:, None]**2 + 0 * k_par

def carriers(mu, coefficient):
    return sum(np.sum(volume * expit((mu - energy - s * coefficient * k_par) / kT))
               for s in (1, -1))

def chemical_potential(coefficient):
    return brentq(lambda mu: carriers(mu, coefficient) / density - 1,
                  -0.3, 0.3, xtol=1e-14, rtol=1e-13)

mu_plain = chemical_potential(0.0)
mu_shift = chemical_potential(alpha) - mu_plain
shift_formula = -alpha**2 / (2 * kinetic)      # equals -m alpha^2 / hbar^2
assert np.isclose(mu_shift, shift_formula, rtol=1e-3)
split_max = 2 * alpha * k_f
mean_zero_t = np.pi / 2 * alpha * k_f
assert np.isclose(split_max * np.sum(c_weight * sine), mean_zero_t, rtol=1e-4)
occupation = expit((mu_plain - energy) / kT)
thermal = volume * occupation * (1 - occupation)
mean_thermal = np.sum(thermal * 2 * alpha * k_par) / np.sum(thermal)
broadening = const.hbar / (mass * const.m_e * mobility * 1e-4)      # volts = eV/e

print("Allowed spin terms, C6v, degree 0 to 3:", counts[:4])
print("Linear terms allowed by C6 only:", count_c6, "; by C2v:", count_c2v)
print("Lowest odd degree with sigma_z:", sigma_z_degrees[0])
print(f"Model lattice a, c: {a_lat:.2f}, {c_lat:.3f} angstrom")
print("Cation s, p, spin-orbit lambda:", CATION, "eV")
print("Anion s, p, spin-orbit lambda:", ANION, "eV")
print("Hoppings ss, sp, pp-sigma, pp-pi:", (V_SS, V_SP, V_PPS, V_PPP), "eV")
print(f"On-site polar s-pz coupling: {POLAR[2]:.2f} eV")
print(f"Model gap at Gamma: {e_gamma[16]-e_gamma[15]:.3f} eV")
print(f"In-phase s weight of conduction doublet: {s_weight:.3f}")
print(f"Model alpha from projection: {alpha_tb:.6f} eV angstrom")
print("Model |alpha| from splitting at 0, 17, 90 deg:",
      " ".join(f"{s:.6f}" for s in slopes), "eV angstrom")
print(f"Splitting ratio when k doubles: {double_ratio:.5f}")
print(f"Alpha ratio when spin-orbit doubles: {soc_ratio:.4f}")
print(f"Largest linear coefficient, no polar term: {np.max(np.abs(no_polar)):.1e} eV angstrom")
print(f"Largest pair splitting on c axis: {axis_gap:.1e} eV")
print(f"Same, px level shifted by 0.5 eV (C2v): {strained_gap:.1e} eV")
print(f"General-k pair splitting, wurtzite: {pair_gap(k_general):.2e} eV")
print(f"General-k pair splitting, inversion restored: {centro_gap:.1e} eV")
print(f"Lateral field {lateral_field*100:.1f} MV/cm, dipole {dipole:.1f} angstrom:")
print(f"  c-axis linear coefficient, on-site dipole part only: {axis_slope:.2e} eV angstrom")
print(f"Device mass: {mass} m_e; alpha: {alpha} eV angstrom")
print(f"Density: {density_cm3:.1e} cm^-3; temperature: {temperature:.0f} K")
print(f"Fermi wavevector: {k_f:.5f} 1/angstrom")
print(f"Zero-temperature Fermi energy: {e_f:.4f} eV")
print(f"Chemical potential at 300 K: {mu_plain:.4f} eV")
print(f"In-plane splitting at Fermi wavevector: {split_max:.3e} eV")
print(f"  as a temperature: {split_max*const.e/const.k:.2f} K")
print(f"Fermi-sphere mean splitting, 0 K: {mean_zero_t:.3e} eV")
print(f"Thermal mean splitting, 300 K: {mean_thermal:.3e} eV")
print(f"Chemical-potential shift, quadrature: {mu_shift:.4e} eV")
print(f"Chemical-potential shift, formula: {shift_formula:.4e} eV")
print(f"Cubic gamma: {gamma} eV angstrom^3; b: {b_ratio}")
print("Angle from c (deg): splitting linear, +cubic, -cubic (eV)")
for angle in (0, 30, 60, 90):
    t = np.radians(angle)
    kp, kz = k_f * np.sin(t), k_f * np.cos(t)
    cubic = gamma * (b_ratio * kz**2 - kp**2)
    row = [2 * kp * abs(alpha + s * cubic) for s in (0, 1, -1)]
    print(f"  {angle:2d}: " + " ".join(f"{v:.3e}" for v in row))
print(f"Thermal energy: {kT:.5f} eV; over splitting: {kT/split_max:.1f}")
print(f"Mobility: {mobility:.0f} cm2/Vs; hbar/tau: {broadening:.4f} eV")
print(f"hbar/tau over splitting: {broadening/split_max:.1f}")
print(f"Gap: {gap} eV; nonparabolicity E_F/gap: {e_f/gap:.4f}")
print(f"Mass ratio {mass_ratio}: in-plane k_F changes by {100*(mass_ratio**(1/6)-1):.2f} %")
print(f"Lateral-field c-axis splitting at k_F, on-site dipole part only: {2*axis_slope*k_f:.2e} eV")
print("all tests passed")
```

Output:

```
Allowed spin terms, C6v, degree 0 to 3: [0, 1, 1, 2]
Linear terms allowed by C6 only: 3 ; by C2v: 2
Lowest odd degree with sigma_z: 7
Model lattice a, c: 3.20, 5.226 angstrom
Cation s, p, spin-orbit lambda: (1.0, 9.0, 0.02) eV
Anion s, p, spin-orbit lambda: (-12.0, 0.0, 0.01) eV
Hoppings ss, sp, pp-sigma, pp-pi: (-1.5, 2.5, 4.0, -1.0) eV
On-site polar s-pz coupling: 1.00 eV
Model gap at Gamma: 4.055 eV
In-phase s weight of conduction doublet: 0.964
Model alpha from projection: -0.005103 eV angstrom
Model |alpha| from splitting at 0, 17, 90 deg: 0.005103 0.005103 0.005103 eV angstrom
Splitting ratio when k doubles: 1.99971
Alpha ratio when spin-orbit doubles: 1.9958
Largest linear coefficient, no polar term: 6.1e-15 eV angstrom
Largest pair splitting on c axis: 3.2e-14 eV
Same, px level shifted by 0.5 eV (C2v): 2.7e-14 eV
General-k pair splitting, wurtzite: 1.47e-02 eV
General-k pair splitting, inversion restored: 1.6e-14 eV
Lateral field 1.0 MV/cm, dipole 1.0 angstrom:
  c-axis linear coefficient, on-site dipole part only: 2.21e-05 eV angstrom
Device mass: 0.2 m_e; alpha: 0.005 eV angstrom
Density: 1.0e+19 cm^-3; temperature: 300 K
Fermi wavevector: 0.06665 1/angstrom
Zero-temperature Fermi energy: 0.0846 eV
Chemical potential at 300 K: 0.0771 eV
In-plane splitting at Fermi wavevector: 6.665e-04 eV
  as a temperature: 7.73 K
Fermi-sphere mean splitting, 0 K: 5.235e-04 eV
Thermal mean splitting, 300 K: 5.359e-04 eV
Chemical-potential shift, quadrature: -6.5617e-07 eV
Chemical-potential shift, formula: -6.5617e-07 eV
Cubic gamma: 0.3 eV angstrom^3; b: 4.0
Angle from c (deg): splitting linear, +cubic, -cubic (eV)
   0: 0.000e+00 0.000e+00 0.000e+00
  30: 3.333e-04 5.775e-04 8.898e-05
  60: 5.772e-04 6.157e-04 5.388e-04
  90: 6.665e-04 4.889e-04 8.442e-04
Thermal energy: 0.02585 eV; over splitting: 38.8
Mobility: 150 cm2/Vs; hbar/tau: 0.0386 eV
hbar/tau over splitting: 57.9
Gap: 3.4 eV; nonparabolicity E_F/gap: 0.0249
Mass ratio 1.1: in-plane k_F changes by 1.60 %
Lateral-field c-axis splitting at k_F, on-site dipole part only: 2.94e-06 eV
all tests passed
```
